# When a Discrete Spectrum Can Imitate a Quasiparticle Lifetime: a program that tests the result

```python
"""
Result under test: with a discrete spectrum the self-energy has only real
poles, so Im Sigma is a set of delta functions and no state has a lifetime.
A level at energy 0, coupled by v to a ladder (k + offset)*d, has
  Sigma(z) = (Gamma/2) cot(pi*(z/d - offset)),  Gamma = 2 pi v^2 / d.
A Lorentzian of half-width Gamma/2 + eta appears at resolution eta >~ d;
exponential decay holds only before the recurrence time T = 2 pi / d.
Energies are in eV, times in 1/eV (hbar = 1) and printed in fs.
W is the half-width of a truncated ladder; its errors scale as Gamma/(pi W).
"""
import numpy as np
from scipy.linalg import null_space
from scipy.constants import hbar, e as charge

HBAR_EV_FS = hbar / charge * 1e15
rng = np.random.default_rng(7)

# ---------- interacting cluster: exact self-energy from diagonalization ----
n_sites, hop, U = 3, 1.0, 4.0
site_energy = np.array([0.0, 0.3, 0.8])
h = np.diag(site_energy) - hop * (np.eye(3, k=1) + np.eye(3, k=-1))
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for m in range(2 * n_sites):
        factor = parity if m < mode else lower if m == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


c = [annihilator(m) for m in range(2 * n_sites)]
number = [op.T @ op for op in c]
H = np.zeros((64, 64))
for i in range(n_sites):
    H += U * number[i] @ number[i + n_sites]
    for j in range(n_sites):
        for s in (0, n_sites):
            H += h[i, j] * c[i + s].T @ c[j + s]
n_up = np.rint(np.diag(sum(number[:3]))).astype(int)
n_down = np.rint(np.diag(sum(number[3:]))).astype(int)


def sector(up, down):
    index = np.where((n_up == up) & (n_down == down))[0]
    energies, vectors = np.linalg.eigh(H[np.ix_(index, index)])
    full = np.zeros((64, len(index)))
    full[index] = vectors
    return energies, full


E_two, V_two = sector(1, 1)
assert E_two[1] - E_two[0] > 1e-3
E_ground, ground = E_two[0], V_two[:, 0]
E_add, V_add = sector(2, 1)
E_rem, V_rem = sector(0, 1)
X = np.hstack([np.array([V_add.T @ (c[i].T @ ground) for i in range(3)]),
               np.array([V_rem.T @ (c[i] @ ground) for i in range(3)])])
G_poles = np.concatenate([E_add - E_ground, E_ground - E_rem])
keep = np.sum(X**2, axis=0) > 1e-12
X, G_poles = X[:, keep], G_poles[keep]
assert np.allclose(X @ X.T, np.eye(3), atol=1e-10)

Q = null_space(X)
static = X @ np.diag(G_poles) @ X.T
S_poles, rotation = np.linalg.eigh(Q.T @ np.diag(G_poles) @ Q)
B = X @ np.diag(G_poles) @ Q @ rotation
density = np.array([ground @ number[i + 3] @ ground for i in range(3)])
# static part and total pole strength against equal-time commutator results
assert np.allclose(static, h + U * np.diag(density), atol=1e-9)
assert np.allclose(B @ B.T, U**2 * np.diag(density * (1 - density)),
                   atol=1e-9)


def sigma_from_G(z):
    G = (X / (z - G_poles)) @ X.T
    return z * np.eye(3) - h - np.linalg.inv(G)


for z in (0.7 + 0.2j, -2.1 + 0.05j, 5.3 + 0.4j):
    pole_form = static - h + (B / (z - S_poles)) @ B.T
    assert np.allclose(sigma_from_G(z), pole_form, atol=1e-8)
main_pole = G_poles[np.argmax(np.sum(X**2, axis=0))]
im_cluster = [-np.trace(sigma_from_G(main_pole + 1j * x)).imag
              for x in (1e-3, 1e-4)]
assert abs(im_cluster[0] / im_cluster[1] - 10) < 0.2

# ---------- level plus ladder ---------------------------------------------
Gamma, W = 0.2, 20.001
spacings = [1.6, 0.4, 0.1, 0.02]
trunc = Gamma / (np.pi * W)


def coupling(d):
    return np.sqrt(Gamma * d / (2 * np.pi))


def solve_levels(levels, v):
    matrix = np.diag(np.concatenate([[0.0], levels]))
    matrix[0, 1:] = matrix[1:, 0] = v
    energies, vectors = np.linalg.eigh(matrix)
    return energies, vectors[0]**2


def ladder(d, offset, half_band=W):
    k = np.arange(-int(half_band / d) - 3, int(half_band / d) + 4)
    levels = (k + offset) * d
    return levels[np.abs(levels) < half_band]


def amplitude(E, Z, times):
    return np.exp(-1j * np.outer(times, E)) @ Z


def amplitude_formula(t, d, offset):
    delay = np.maximum(t - 2 * np.pi / d, 0)
    return (np.exp(-Gamma * t / 2) - np.exp(-2j * np.pi * offset)
            * Gamma * delay * np.exp(-Gamma * delay / 2))


k_long = np.arange(-200000, 200001)


def sigma_sum(z, d, offset):
    return np.sum(coupling(d)**2 / (z - (k_long + offset) * d))


# closed form and smoothing bound against the explicit sum
for d, offset, z in ((0.4, 0.3, 0.17 + 0.05j), (0.1, 0.5, -0.33 + 0.01j)):
    closed = Gamma / 2 / np.tan(np.pi * (z / d - offset))
    assert abs(sigma_sum(z, d, offset) - closed) < 1e-5
for ratio in (0.2, 0.5, 1.0):
    bound = Gamma / np.expm1(2 * np.pi * ratio)
    worst = max(abs(sigma_sum(w + 1j * ratio * 0.1, 0.1, 0.5)
                    + 0.5j * Gamma) for w in np.linspace(0, 0.1, 11))
    assert 0.5 * bound < worst < bound + 1e-5

eta_ratios = [0.01, 0.1, 0.5, 1.0]
im_rows = []
for r in eta_ratios:
    between = -sigma_sum(1j * r * 0.1, 0.1, 0.5).imag
    on_level = -sigma_sum(1j * r * 0.1, 0.1, 0.0).imag
    assert abs(between - Gamma / 2 * np.tanh(np.pi * r)) < 1e-5
    assert abs(on_level - Gamma / 2 / np.tanh(np.pi * r)) < 1e-5
    im_rows.append((r, between, on_level))


def lorentz_deviation(E, Z, eta):
    half = Gamma / 2 + eta
    w = np.linspace(-5 * half, 5 * half, 1001)
    spectrum = np.zeros_like(w)
    for energy, weight in zip(E, Z):
        spectrum += weight * eta / np.pi / ((w - energy)**2 + eta**2)
    target = half / np.pi / (w**2 + half**2)
    return np.max(np.abs(spectrum - target)) / target.max()


eta_fixed = 0.02
solutions, deviations, smooth_deviations = {}, [], []
for d in spacings:
    v = coupling(d)
    levels = ladder(d, 0.5)
    E, Z = solve_levels(levels, v)
    solutions[d] = (E, Z)
    assert np.all(E[:-1] < levels) and np.all(levels < E[1:])
    near = np.abs(E) < 2
    envelope = v**2 / (E**2 + v**2 + Gamma**2 / 4)
    assert np.max(np.abs(Z / envelope - 1)[near]) < 3 * trunc
    times = np.linspace(0, 4 * np.pi / d, 401)
    error = amplitude(E, Z, times) - amplitude_formula(times, d, 0.5)
    # truncation changes decay, revival and onset, each by about trunc
    assert np.max(np.abs(error)) < 6 * trunc
    deviations.append(lorentz_deviation(E, Z, eta_fixed))
    smooth_deviations.append(lorentz_deviation(E, Z, d))
assert np.all(np.diff(deviations) < 0)
assert deviations[0] > 1 and deviations[-1] < 0.015
assert max(smooth_deviations) < 0.015

# truncation error falls with bandwidth; a general offset is used
errors = []
times = np.linspace(0, 4 * np.pi / 0.1, 801)
for band in (W, 2 * W):
    E_gen, Z_gen = solve_levels(ladder(0.1, 0.3, band), coupling(0.1))
    errors.append(np.max(np.abs(amplitude(E_gen, Z_gen, times)
                                - amplitude_formula(times, 0.1, 0.3))))
assert errors[0] < 6 * trunc and errors[1] < 0.7 * errors[0]

# time-averaged survival equals the sum of squared weights
random_times = rng.uniform(0, 1e6, 4000)
time_mean = np.mean(np.abs(amplitude(E_gen, Z_gen, random_times))**2)
weight_sum = np.sum(Z_gen**2)
assert abs(time_mean / weight_sum - 1) < 0.1  # sampling noise, few percent
E_dense, Z_dense = solutions[0.02]
dense_sum, dense_estimate = np.sum(Z_dense**2), 0.02 / (np.pi * Gamma)
assert abs(dense_sum / dense_estimate - 1) < 0.1  # corrections ~ d/Gamma

# first revival of the dense ladder; irregular spacing weakens and delays it
T_dense = 2 * np.pi / 0.02
delays = np.linspace(0, 40, 801)
revival = np.abs(amplitude(E_dense, Z_dense, T_dense + delays))**2
peak = np.argmax(revival)
assert abs(revival[peak] - 4 / np.e**2) < 0.03
irregular = []
for _ in range(20):
    levels = ladder(0.02, 0.5, 5.001)
    levels = levels + 0.02 * rng.uniform(-0.5, 0.5, len(levels))
    E_i, Z_i = solve_levels(levels, coupling(0.02))
    a_i = amplitude(E_i, Z_i, np.array([T_dense + 2 / Gamma]))
    irregular.append(abs(a_i[0])**2)
irregular_mean = np.mean(irregular)
assert irregular_mean < 0.2

# weak coupling with one ladder level resonant: two lines, not a width
E_res, Z_res = solve_levels(ladder(1.6, 0.0), coupling(1.6))
pair = np.sort(np.argsort(np.abs(E_res))[:2])
assert np.sum(Z_res[pair]) > 0.9

# level attached to the end of a chain: Gamma does not depend on its length
chain_hop, end_coupling = 2.5, 0.5
chain_rows = []
for n in (101, 801):
    chain = -chain_hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    e_chain, u_chain = np.linalg.eigh(chain)
    mid = n // 2
    d_chain = (e_chain[mid + 1] - e_chain[mid - 1]) / 2
    v_chain = end_coupling * abs(u_chain[0, mid])
    rate = 2 * np.pi * v_chain**2 / d_chain
    assert abs(rate / (2 * end_coupling**2 / chain_hop) - 1) < 1e-3
    chain_rows.append((n, d_chain, v_chain, rate))

# ---------- output ---------------------------------------------------------
print(f"Hubbard chain: sites {n_sites}, electrons 2, "
      f"hopping {hop} eV, U {U} eV")
print("site energies (eV):", site_energy)
print("poles of G (eV):", np.round(np.sort(G_poles), 3))
active = np.sum(B**2, axis=0) > 1e-10
print("poles of Sigma (eV):", np.round(S_poles[active], 3))
print("their trace strengths (eV^2):",
      np.round(np.sum(B**2, axis=0)[active], 4))
print(f"strongest G pole: {main_pole:.4f} eV")
print(f"-Im Tr Sigma there, eta 1e-3 eV: {im_cluster[0]:.3e} eV")
print(f"-Im Tr Sigma there, eta 1e-4 eV: {im_cluster[1]:.3e} eV")
print(f"ladder model: Gamma {Gamma} eV, half-band {W:.0f} eV")
print(f"lifetime hbar/Gamma: {HBAR_EV_FS / Gamma:.3f} fs")
print("d(eV)  v(eV)   d/v    Gamma/d  Zmax   envelope half-width(eV)")
for d in spacings:
    v = coupling(d)
    print(f"{d:4.2f}  {v:.4f}  {d/v:.3f}  {Gamma/d:7.3f}  "
          f"{solutions[d][1].max():.4f}  {np.hypot(v, Gamma/2):.4f}")
print("d(eV)  T(fs)   P(T)")
for d in spacings:
    T = 2 * np.pi / d
    print(f"{d:4.2f}  {T*HBAR_EV_FS:.2f}  {np.exp(-Gamma*T):.3e}")
print("deviation from Lorentzian, relative to its peak;")
print(f"d(eV)  at eta={eta_fixed} eV  at eta=d  intrinsic share at eta=d")
for d, dev, smooth in zip(spacings, deviations, smooth_deviations):
    print(f"{d:4.2f}  {dev:.4f}  {smooth:.4f}  "
          f"{Gamma/2/(Gamma/2+d):.3f}")
print("d=0.1 eV: eta/d, -Im Sigma midway (eV), on a ladder level (eV)")
for r, between, on_level in im_rows:
    print(f"{r:.2f}  {between:.5f}  {on_level:.5f}")
print("resonant pair at d=1.6 eV: energies (eV)",
      np.round(E_res[pair], 4), "weights", np.round(Z_res[pair], 4))
print(f"revival at d=0.02 eV: P {revival[peak]:.4f}, "
      f"limit 4/e^2 {4/np.e**2:.4f}")
print(f"revival peak after T: {delays[peak]*HBAR_EV_FS:.2f} fs")
print(f"irregular ladder, mean P at T+2/Gamma: {irregular_mean:.4f}")
print(f"d=0.1 eV: time-mean P {time_mean:.4f}, sum Z^2 {weight_sum:.4f}")
print(f"d=0.02 eV: sum Z^2 {dense_sum:.4f}, "
      f"d/(pi Gamma) {dense_estimate:.4f}")
print(f"truncation error of a(t), d=0.1 eV: W {errors[0]:.5f}, "
      f"2W {errors[1]:.5f}")
print(f"chain hopping {chain_hop} eV, end coupling {end_coupling} eV")
for n, d_chain, v_chain, rate in chain_rows:
    print(f"chain sites {n}: d {d_chain:.5f} eV, v {v_chain:.5f} eV, "
          f"Gamma {rate:.5f} eV")
print("all tests passed")
```

It prints:

```
Hubbard chain: sites 3, electrons 2, hopping 1.0 eV, U 4.0 eV
site energies (eV): [0.  0.3 0.8]
poles of G (eV): [-3.173 -1.741 -0.232  1.201  1.995  4.675  5.99   6.231  7.117  7.602
  8.776]
poles of Sigma (eV): [-2.987 -1.454  3.231  5.387  6.018  6.846  7.53   8.771]
their trace strengths (eV^2): [0.9598 1.0035 2.5206 2.6815 1.2287 1.6327 0.2872 0.0307]
strongest G pole: -0.2315 eV
-Im Tr Sigma there, eta 1e-3 eV: 1.163e-03 eV
-Im Tr Sigma there, eta 1e-4 eV: 1.163e-04 eV
ladder model: Gamma 0.2 eV, half-band 20 eV
lifetime hbar/Gamma: 3.291 fs
d(eV)  v(eV)   d/v    Gamma/d  Zmax   envelope half-width(eV)
1.60  0.2257  7.090    0.125  0.8380  0.2468
0.40  0.1128  3.545    0.500  0.5611  0.1508
0.10  0.0564  1.772    2.000  0.2416  0.1148
0.02  0.0252  0.793   10.000  0.0599  0.1031
d(eV)  T(fs)   P(T)
1.60  2.58  4.559e-01
0.40  10.34  4.321e-02
0.10  41.36  3.487e-06
0.02  206.78  5.158e-28
deviation from Lorentzian, relative to its peak;
d(eV)  at eta=0.02 eV  at eta=d  intrinsic share at eta=d
1.60  4.0285  0.0031  0.059
0.40  2.3787  0.0033  0.200
0.10  0.5868  0.0035  0.500
0.02  0.0038  0.0038  0.833
d=0.1 eV: eta/d, -Im Sigma midway (eV), on a ladder level (eV)
0.01  0.00314  3.18415
0.10  0.03042  0.32871
0.50  0.09172  0.10903
1.00  0.09963  0.10037
resonant pair at d=1.6 eV: energies (eV) [-0.2189  0.2189] weights [0.47 0.47]
revival at d=0.02 eV: P 0.5448, limit 4/e^2 0.5413
revival peak after T: 6.55 fs
irregular ladder, mean P at T+2/Gamma: 0.0764
d=0.1 eV: time-mean P 0.1302, sum Z^2 0.1293
d=0.02 eV: sum Z^2 0.0305, d/(pi Gamma) 0.0318
truncation error of a(t), d=0.1 eV: W 0.00347, 2W 0.00169
chain hopping 2.5 eV, end coupling 0.5 eV
chain sites 101: d 0.15398 eV, v 0.07001 eV, Gamma 0.20003 eV
chain sites 801: d 0.01959 eV, v 0.02497 eV, Gamma 0.20000 eV
all tests passed
```
